Why Ellingham lines of solid oxides have nearly equal slopes

**Problem.** Hafnium, aluminium, titanium and silicon meet their oxides in high-k gate stacks. For each, consider

n M(s) + O₂(g) → oxide(s),

written for one mole of O₂. If the oxide is MₐO_b, then n = 2a/b. An Ellingham line is the standard reaction free energy ΔG° plotted against temperature T, with O₂ at p° = 1 bar.

(a) Find the slopes at 300 K and 900 K. How nearly equal are they, and why?
(b) How does temperature affect the tendency of hafnium to take oxygen from a silica interlayer?

Silicon is not a metal, but it is a solid forming a solid oxide, so the same argument applies. Take the solids as pure, stoichiometric, crystalline and harmonic, without phase changes, and O₂ as an ideal gas. Each solid has an effective Debye temperature θ, and each reaction an enthalpy ΔH₀ at 0 K. The following are rough typical inputs:

- Hf: n = 1, θ_M = 200 K, θ_ox = 550 K, ΔH₀ = −1100 kJ/mol
- Al: n = 4/3, θ_M = 400 K, θ_ox = 900 K, ΔH₀ = −1100 kJ/mol
- Ti: n = 1, θ_M = 350 K, θ_ox = 650 K, ΔH₀ = −940 kJ/mol
- Si: n = 1, θ_M = 600 K, θ_ox = 750 K, ΔH₀ = −910 kJ/mol

For O₂, use a bond length of 0.12 nm, a vibration quantum of 0.20 eV and an atomic mass of 16 u.

**A tempting solution**

At fixed pressure dG = −S dT, so the slope of the line is −ΔS°. A mole of gas disappears, and solids have little entropy beside a gas. Drop the solids, and

slope = S_O₂ for every metal.

The gas entropy follows from the partition function. For N ideal molecules with single-molecule partition function q, the total is q^N/N!. With Stirling's formula, F = −NkT[ln(q/N) + 1]. Adding pV = NkT gives G = −NkT ln(q/N). Translation contributes V(2πmkT/h²)^(3/2) to q, and V/N = kT/p, so per mole

G = −RT ln[(2πmkT/h²)^(3/2) (kT/p) q_rot q_vib g].

Here m is the molecular mass, and g = 3 counts the spin states of the triplet ground state. The rotational temperature is θ_rot = ħ²/(2Ik), with moment of inertia I. In ¹⁶O₂ half of the rotational levels are absent, so q_rot = T/(2θ_rot) when T is much larger than θ_rot. Measured from the vibrational ground state, q_vib = 1/(1 − e^(−y)), where y is the quantum divided by kT.

Now take S = −(∂G/∂T)_p. The translational factor varies as T^(5/2), which adds 5/2 to its logarithm; the rotational factor varies as T, which adds 1. Hence

S_O₂/R = ln[(2πmkT/h²)^(3/2) kT/p] + 5/2 + ln[T/(2θ_rot)] + 1 + σ(y) + ln 3,

σ(y) = y/(e^y − 1) − ln(1 − e^(−y)).

In J/(mol K), translation, rotation, vibration and spin give

300 K: 152.2 + 43.8 + 0.03 + 9.13 = 205.2
900 K: 175.0 + 52.9 + 2.42 + 9.13 = 239.5

The tempting answer is therefore that all four lines have the same slope, and that they steepen from 205 to 240 J/(mol K) on heating.

**Where it fails**

The gas entropy is right. The fault is the step that drops the solids. An atom in a hot solid has considerable entropy, and the oxide contains two more atoms per O₂ than the metal did. Keeping every term,

ΔG° = G_ox − nG_M − G_O₂,

dΔG°/dT = −S_ox + nS_M + S_O₂ = S_O₂ − δ,

δ = S_ox − nS_M.

S_O₂ is the same for every metal because the same gas is consumed. It makes the slopes large and positive if δ is well below it, but differences between slopes come from δ alone. Both its size and its variation must be found.

**Right solution: the entropy of the solids**

Let s be the entropy per mole of atoms, and let x = θ/T. A Debye solid has 3N_A modes per mole of atoms. Their distribution in y = ħω/kT is 9N_A y²/x³ from 0 to x. Each mode has entropy kσ(y), so

s = (9R/x³) ∫₀ˣ y² [y/(e^y − 1) − ln(1 − e^(−y))] dy.

The derivative of ln(1 − e^(−y)) is 1/(e^y − 1). Integrating the logarithmic term by parts therefore gives

−∫₀ˣ y² ln(1 − e^(−y)) dy = −(x³/3) ln(1 − e^(−x)) + (1/3)∫₀ˣ y³/(e^y − 1) dy.

Combining the integrals,

s = 3R[(4/x³)∫₀ˣ y³/(e^y − 1) dy − ln(1 − e^(−x))].

The oxide holds n + 2 atoms per O₂, so

δ = (n + 2)s_ox − ns_M = 2s_ox − n(s_M − s_ox).

The first term is the entropy kept by two oxygen atoms once they are bound, using the average entropy per atom of the oxide. The second is the entropy lost when n metal atoms move from a softer solid to a stiffer one.

The hot limit shows how the material enters. For small y, σ(y) → 1 − ln y. The Debye average of ln y, with weight 3y²/x³, is ln x − 1/3. Thus

s → 3R[4/3 + ln(T/θ)],

δ → 6R[4/3 + ln(T/θ_ox)] − 3nR ln(θ_ox/θ_M).

The Debye temperatures enter only through logarithms. Their influence is moderate but not negligible: for n = 1, raising θ_ox by 10% raises the slope by 9R ln 1.1 ≈ 7 J/(mol K) in this limit, and by somewhat less at 300 K. The temperature enters only through 6R ln T, whatever n is, so the difference in δ between two metals no longer depends on T in this limit.

**Slopes and their reading**

Numerical quadrature of the Debye integral gives these values, all in J/(mol K):

At 300 K, with S_O₂ = 205.2:
- Hf: δ = 16.7, slope = 188.5
- Al: δ = −0.5, slope = 205.7
- Ti: δ = 19.8, slope = 185.4
- Si: δ = 23.4, slope = 181.7

At 900 K, with S_O₂ = 239.5:
- Hf: δ = 66.5, slope = 173.0
- Al: δ = 41.4, slope = 198.1
- Ti: δ = 68.2, slope = 171.3
- Si: δ = 71.1, slope = 168.5

For hafnium at 900 K, s_M = 70.8 and s_ox = 45.8, so

δ = 2 × 45.8 − (70.8 − 45.8) = 66.6,

which agrees with 66.5 within rounding.

The largest deviation from the mean of the four slopes is 8.1% at 300 K and 11.5% at 900 K; aluminium supplies it both times. Its stiff oxide has s_ox = 33.9 at 900 K, so the two bound oxygen atoms keep less entropy than in hafnia. The metal-atom terms, 4/3 × (53.6 − 33.9) = 26.3 for aluminium and 25.0 for hafnium, are nearly the same. Titanium and silicon have smaller ones, 15.2 and 5.4, so against them this term also raises aluminium's slope. Of the 20 J/(mol K) by which aluminium exceeds the mean, about 12 come from the oxygen term and 8 from the metal-atom term.

The lost gas entropy does dominate, but the solids return 17 to 30% of it at 900 K. Near equality then rests on the differences between the δ values being small beside S_O₂, not on δ itself being negligible.

All four slopes are also lower at 900 K than at 300 K, contrary to the tempting answer. Since T dS/dT is a heat capacity,

T d(slope)/dT = C_O₂ − [(n + 2)c_ox − nc_M],

where c is the heat capacity per mole of atoms. In hot harmonic solids c = 3R, so the bracket tends to 6R. The gas has 7R/2 plus at most R from vibration. The right side is then negative, and the lines bend slightly downwards from straight ones. Aluminium's stiff oxide is not yet hot in this sense at 300 K: its slope first rises by about 0.3 J/(mol K), up to roughly 350 K, and only then falls.

**A case without loss of gas**

The reaction C(s) + O₂ → CO₂(g) shows what happens when another gas replaces the one consumed. The entropy of CO₂ follows from the same gas formula, with mass 44 u, C–O bonds of 0.12 nm, four vibration quanta (0.083 eV twice, 0.17 and 0.29 eV) and no spin term. Carbon is given θ = 1300 K. These inputs are rough too. At 300 K,

slope = 205.2 + 5.5 − 214.5 = −3.8 J/(mol K),

and at 900 K it is 0.9 J/(mol K). The line is almost flat: the large common slope of the oxide lines needs a net loss of gas.

**Taking oxygen from silica**

For part (b), subtract the silicon line from the hafnium line:

Hf + SiO₂ → HfO₂ + Si.

The O₂ terms cancel. To obtain the heights of the lines, add to ΔH₀ the thermal free energies, each measured from its ground state. For O₂ this is G above; for a solid it is, per mole of atoms,

f = (9RT/x³) ∫₀ˣ y² ln(1 − e^(−y)) dy,

with the small pV term neglected. Evaluating these by sums over levels and modes gives −1047 kJ/mol for hafnium at 300 K and −940 kJ/mol at 900 K. The average slope, from unrounded values, is 179.7 J/(mol K), or 1.86 meV/K per O₂ molecule. For silicon it is 174.5 J/(mol K), or 1.81 meV/K.

The exchange free energy is −187.8 kJ/mol at 300 K and −184.7 kJ/mol at 900 K. Each oxidation line rises by more than 100 kJ/mol, but their difference changes by

(179.7 − 174.5) × 600 J/mol ≈ 3.1 kJ/mol.

In this model heating hardly alters hafnium's thermodynamic tendency to reduce silica. The direction of the small change is not fixed by these rough inputs: changing one oxide Debye temperature by 10% moves it between about −1 and +7 kJ/mol. How fast it does so is a separate question. For aluminium the exchange free energy changes more, from −186.2 to −169.4 kJ/mol. The equal rough enthalpies assigned to Hf and Al cannot decide which binds oxygen more strongly.

At another oxygen pressure p, the gas free energy gains RT ln(p/p°). Every slope therefore gains R ln(p°/p), which is 169.9 J/(mol K) at 10⁻⁶ Torr. All the lines tilt together, and the exchange free energy is unchanged.

**How far "nearly equal" can stretch**

How much δ differs depends on the materials compared; no theorem keeps the differences small. At 600 K, let θ_M run from 200 to 600 K and θ_ox from 500 to 900 K, with θ_ox ≥ θ_M and n = 1, 4/3 or 2. The slopes then span 150 to 250 J/(mol K). The steepest has the softest metal, the stiffest oxide and n = 2. The shallowest has θ_M = θ_ox = 500 K: the metal-atom term vanishes, and the two oxygen atoms keep the most entropy.

**Real gate stacks**

The inputs represent the real solids only roughly. Tabulated entropies of the crystalline solids give slopes within about 3 J/(mol K) of the model at 300 K, but about 3 to 9 J/(mol K) above it at 900 K. The real lines therefore bend less than the model lines: between 300 and 900 K the aluminium slope falls by only about 2 J/(mol K) and the silicon slope by about 7. High-temperature anneals can also exceed 900 K. Aluminium melts a little above that temperature. With a rough fusion entropy of 11 J/(mol K) per mole of Al, its slope then rises by 4/3 × 11 ≈ 15 J/(mol K). Smaller corrections below melting include about 3 J/(mol K) for electrons in titanium and 4 J/(mol K) for thermal expansion of aluminium, both estimated at 900 K. A real silica interlayer is amorphous; two equally likely frozen arrangements per SiO₂ would lower the silicon slope by R ln 2 ≈ 6 J/(mol K).

The exchange free energy above refers only to the products HfO₂ and Si; in a real stack hafnium silicides or silicates can form instead, by reactions not treated here. The assumption of a pure metal can fail more seriously, because solid titanium dissolves oxygen, as hafnium also does. For a filling c = 0.30 oxygen atoms per Ti, with one site per Ti and random occupation, the mixing entropy per mole of O₂, averaged over the filling from pure titanium up to c, is

−(2R/c)[c ln c + (1 − c) ln(1 − c)] ≈ 34 J/(mol K).

This is comparable with the whole spread of the four slopes at 900 K, 29.6 J/(mol K), and belongs to a different reaction with its own enthalpy. Repulsion between neighbouring oxygen atoms would make the occupation less random and the entropy smaller. Thin films also carry interface energy. For a 1 nm silica film, 1 J/m² and a molar volume of 2.7 × 10⁻⁵ m³/mol give 27 kJ/mol, the scale of a possible shift. That is well below the 185 kJ/mol driving the hafnium exchange, but comparable with the 30 kJ/mol between the titanium and silicon enthalpies.
